# How long copper takes to diffuse through a silicon wafer

## Problem

Copper dissolved interstitially in silicon diffuses with

$$D(T)=D_0\,e^{-E_a/kT},\qquad D_0=3\times10^{-4}\ \mathrm{cm^2/s},\quad E_a=0.18\ \mathrm{eV}.$$

The front face of an initially clean wafer of thickness $L=500$ µm is held at a fixed copper concentration $C_s$ at 300 K. Copper cannot leave through the back face.

(a) Show that the wafer is crossed in about 2.4 hours.

(b) Say what has happened at the back face by that time.

(c) Find the corresponding time for a wafer of 1 mm.

(d) Estimate how far acceptor doping, an electric field and precipitates can change the answer.

## A tempting solution

The concentration falls from $C_s$ to zero across the wafer, so the gradient has size $C_s/L$ and Fick's law gives the flux $J=DC_s/L$. A flux is a concentration times a velocity, so copper moves at $v=J/C_s=D/L=5.7\times10^{-6}$ cm/s. The crossing time is

$$t=\frac{L}{v}=\frac{0.05\ \mathrm{cm}}{5.7\times10^{-6}\ \mathrm{cm/s}}=8.8\times10^{3}\ \mathrm{s},$$

which is 2.4 h. Until then the back face is clean; at 2.4 h the copper arrives. A wafer twice as thick takes twice as long at the same velocity, 4.9 h.

## Where it fails

The number 2.4 h is right, but both conclusions drawn from it are wrong. The fault is the gradient $C_s/L$. It belongs to a straight profile between $C_s$ and zero, whereas the wafer starts clean. At first the whole drop lies in a thin layer at the front, where the gradient is far steeper. Later the blocked back face fills up and the gradient falls towards zero.

The quantity $D/L$ is therefore not a velocity of copper. It contains the thickness of the wafer, which an atom near the front cannot know. Carrying $D/L$ over unchanged to a thicker wafer is inconsistent, because doubling $L$ halves it. Without a velocity there is no sharp arrival either, so a "crossing time" has no meaning until an event at the back face is named.

## Solution

### (a) The diffusion time

At 300 K, $kT=0.025852$ eV, so

$$\frac{E_a}{kT}=\frac{0.18}{0.025852}=6.963,\qquad e^{-6.963}=9.465\times10^{-4},$$

$$D=3\times10^{-4}\times9.465\times10^{-4}=2.840\times10^{-7}\ \mathrm{cm^2/s}.$$

With $L=0.05$ cm,

$$t_L\equiv\frac{L^2}{D}=\frac{2.5\times10^{-3}}{2.840\times10^{-7}}\ \mathrm{s}=8804\ \mathrm{s}=2.4\ \mathrm{h}.$$

To see why this combination sets the scale, take $D$ constant and the copper dilute enough to build no field of its own (see (d)), with no applied field and no trapping. The concentration $C(x,t)$ then obeys

$$\frac{\partial C}{\partial t}=D\frac{\partial^2C}{\partial x^2},\qquad C(0,t)=C_s,\quad \left.\frac{\partial C}{\partial x}\right|_{L}=0,\quad C(x,0)=0 .$$

Put $x=Ls$, $t=t_L\tau$ and $C=C_s(1-u)$, so that $u$ is the unfilled fraction. The left side becomes $-(C_s/t_L)\,\partial_\tau u$ and the right side $-(DC_s/L^2)\,\partial_s^2u$. Since $D/L^2=1/t_L$, the factors cancel:

$$\frac{\partial u}{\partial\tau}=\frac{\partial^2u}{\partial s^2},\qquad u(0,\tau)=0,\quad \partial_su(1,\tau)=0,\quad u(s,0)=1. \tag{1}$$

No parameter is left. Any event defined by a given fraction of $C_s$ at the back face happens at a pure number times $L^2/D$. The statement "about 2.4 h" is the choice of 1 for that number.

### (b) The back face at 2.4 h

Seek solutions $u=f(s)g(\tau)$ of (1). Division by $fg$ gives $g'/g=f''/f$. The left side depends on $\tau$ alone and the right side on $s$ alone, so both equal a constant, written $-\lambda^2$ because the solution must decay. Then $g=e^{-\lambda^2\tau}$, and $f=\sin\lambda s$ satisfies $f(0)=0$. The condition $f'(1)=0$ requires $\cos\lambda=0$, hence

$$\lambda_n=(2n+1)\frac{\pi}{2},\qquad n=0,1,2,\dots$$

These sines are orthogonal on $0<s<1$, because for $m\neq n$

$$(\lambda_n^2-\lambda_m^2)\int_0^1 f_mf_n\,ds=\int_0^1(f_nf_m''-f_mf_n'')\,ds=\big[f_nf_m'-f_mf_n'\big]_0^1=0 .$$

Their norm is $\int_0^1\sin^2\lambda_ns\,ds=\tfrac12-\sin(2\lambda_n)/(4\lambda_n)=\tfrac12$, since $\sin2\lambda_n=0$. Projecting the initial value $u=1$ gives the coefficients

$$b_n=2\int_0^1\sin\lambda_ns\,ds=\frac{2(1-\cos\lambda_n)}{\lambda_n}=\frac{2}{\lambda_n}.$$

At the back face $\sin\lambda_n=(-1)^n$, and $2/\lambda_n=4/[(2n+1)\pi]$. Therefore

$$\frac{C(L,t)}{C_s}=1-\frac4\pi\sum_{n=0}^\infty\frac{(-1)^n}{2n+1}\exp\!\left[-\frac{(2n+1)^2\pi^2}{4}\,\frac{Dt}{L^2}\right]. \tag{2}$$

At $t=t_L$ the first term is $(4/\pi)e^{-\pi^2/4}=0.108$. The next carries $e^{-9\pi^2/4}$ and is negligible. The back face stands at **89 % of the front concentration**. So 2.4 h is the time for the wafer to be nearly filled, not the time of a first trace.

The half level comes earlier. Keeping the first term of (2) alone,

$$\frac4\pi e^{-\pi^2\tau/4}=\frac12\quad\Rightarrow\quad \tau=\frac{4}{\pi^2}\ln\frac8\pi\approx0.379 .$$

The full series gives 0.3787, or 0.93 h.

**The same number for single atoms.** Let an atom start at $x$, with a reflecting front face, and let $S(x,t)$ be the probability that it has not yet touched the back face. In a short time $\delta$ it moves by $\xi$, with $\langle\xi\rangle=0$ and $\langle\xi^2\rangle=2D\delta$. From its new position it must survive for the remaining time $t$, so

$$S(x,t+\delta)=\langle S(x+\xi,t)\rangle=S(x,t)+D\delta\,\frac{\partial^2S}{\partial x^2}+\dots$$

As $\delta\to0$ this becomes $\partial_tS=D\,\partial_x^2S$. At the start $S=1$. At the back $S(L,t)=0$, because the atom has arrived. At the front $\partial_xS=0$, because reflection makes $S$ an even function of $x$ about the wall. Replace $x$ by $L-x$, and these are the conditions on $u$ in (1). Hence $S(0,t)=u$ at the back face, and (2) is also the fraction of atoms released at a reflecting front that have reached the back. By 2.4 h, 89 % have done so. The two experiments differ, since with a fixed front concentration atoms may leave and re-enter there, but the two fractions are equal.

The mean arrival time follows without the series. The probability density of arrival is $-\partial_tS$, so integration by parts gives

$$\bar T(x)=\int_0^\infty t\left(-\frac{\partial S}{\partial t}\right)dt=\int_0^\infty S\,dt,$$

the boundary term vanishing because $S$ decays exponentially. Integrating $\partial_tS=D\,\partial_x^2S$ over all times gives $0-1=D\bar T''$. With $\bar T'(0)=0$ and $\bar T(L)=0$,

$$\bar T(x)=\frac{L^2-x^2}{2D},\qquad \bar T(0)=\frac{L^2}{2D}=1.22\ \mathrm h. \tag{3}$$

The median, 0.93 h, lies below this mean because slow atoms form a long exponential tail. A random walk with 80 steps across the thickness, followed by summing its probabilities, gives an arrived fraction of 0.8921 at $t_L$ and a mean of 1.223 h, in agreement with (2) and (3).

**The limit of very thick silicon.** Suppose the silicon continued far beyond the depth $L$. Try $C=C_sF(\eta)$ with $\eta=x/(2\sqrt{Dt})$. Then $\partial_tC=-C_s\eta F'/(2t)$ and $D\,\partial_x^2C=C_sF''/(4t)$, so $F''=-2\eta F'$ and $F'\propto e^{-\eta^2}$. With $F(0)=1$ and $F(\infty)=0$ this is $F=\operatorname{erfc}\eta$. At depth $L$ and time $t_L$, $\eta=\tfrac12$ and the level is $\operatorname{erfc}(\tfrac12)=0.48$.

The blocked face raises this to 0.89. A mirror source at $x=2L$ cancels the gradient at $L$ and doubles the level there, to 0.96. The mirror source also lifts the concentration at the front above $C_s$, and the further images that restore $C_s$ bring the back-face level down to 0.89. At times much shorter than $t_L$ these further images are negligible, and the back-face level is $2\operatorname{erfc}[L/(2\sqrt{Dt})]$. This level is very small at first but positive at every $t>0$, so the diffusion equation supplies no first arrival.

### (c) A wafer of 1 mm

At fixed temperature and for the same event, the time grows as $L^2$:

$$t_{2L}=4t_L=4\times2.446\ \mathrm h=9.8\ \mathrm h,$$

twice the 4.9 h of the tempting solution. A finite-difference solution for the two thicknesses, with the same grid spacing, gives a ratio of 4 between the half-level times.

### (d) What the simple model leaves out

**The diffusivity itself.** A change $\delta E$ in the activation energy multiplies $t_L$ by $e^{\delta E/kT}$. For 0.01 eV this factor is $e^{0.387}=1.47$, so $t_L$ runs from 1.7 h at 0.17 eV to 3.6 h at 0.19 eV. With $E_a$ kept at 0.18 eV, it is 3.1 h at 290 K and 2.0 h at 310 K. The second digit of "2.4 h" thus has meaning for the stated $D$, but hardly for a real wafer.

**Pairing with acceptors.** Interstitial copper is a positive ion and is attracted by negatively charged acceptors such as boron. Let $m$ be the density of free copper and $p$ that of copper held in immobile pairs. If pairs form and break quickly, and copper is much scarcer than acceptors, then $p=KN_Am$, with $N_A$ the acceptor density. Only the free part diffuses:

$$\frac{\partial(m+p)}{\partial t}=D\frac{\partial^2m}{\partial x^2}\quad\Rightarrow\quad \frac{\partial m}{\partial t}=\frac{D}{1+KN_A}\,\frac{\partial^2m}{\partial x^2}. \tag{4}$$

All the times above are multiplied by $1+KN_A$.

To estimate $K$, write the attraction as $-kT\,r_c/r$, where $r_c=e^2/(4\pi\epsilon kT)$ is the distance at which it equals $kT$ in size. A relative permittivity of 11.7 gives $r_c=4.76$ nm. The density of copper around an acceptor is $m\,e^{r_c/r}$, so the number bound to it is $Km$ with

$$K=4\pi\int_a^{r_c/2}r^2e^{r_c/r}\,dr .$$

Here $a$ is the closest approach. The upper limit is the minimum of the integrand, where $2/r-r_c/r^2=0$; it separates bound from distant copper. For $a=0.25$ nm, a rough value close to a bond length, $K=2.5\times10^{-15}$ cm³. Then

$$N_A=10^{15}\ \mathrm{cm^{-3}}:\quad 1+KN_A=3.5,\quad L^2/D_{\rm eff}=8.5\ \mathrm h,$$

$$N_A=10^{16}\ \mathrm{cm^{-3}}:\quad 1+KN_A=26,\quad L^2/D_{\rm eff}=63\ \mathrm h.$$

These are orders of magnitude. Near $r=a$ the exponent is about $r_c/a-r_c(r-a)/a^2$, so to leading order $K\approx4\pi(a^4/r_c)e^{r_c/a}$, which lies about a quarter below the integral for these values of $a$ but shows how sensitive $K$ is to $a$. With $a=0.30$ nm the slowdown factors drop to 1.2 and 3.3. A continuum Coulomb law at such distances is itself crude.

The assumption of fast pairing can be checked. In the steady state around an absorbing acceptor, the total inward current $km$ is the same through every sphere. Diffusion plus drift gives

$$km=4\pi r^2D\,e^{r_c/r}\frac{d}{dr}\!\left[c(r)\,e^{-r_c/r}\right],$$

where $c(r)$ is the local copper density, with $c(a)=0$ and $c(\infty)=m$. Divide by $4\pi r^2De^{r_c/r}$ and integrate from $a$ to infinity. The right side gives $m$, and $\int_a^\infty r^{-2}e^{-r_c/r}dr=(1-e^{-r_c/a})/r_c$, so

$$k=\frac{4\pi Dr_c}{1-e^{-r_c/a}}\approx4\pi Dr_c . \tag{5}$$

In equilibrium capture balances release, $kN_Am=p/t_r$, and $p=KN_Am$ gives the release time $t_r=K/k=1.5$ ms for $a=0.25$ nm. This is tiny beside hours, so the assumption of fast pairing holds within this model. Equation (4) still requires copper to be much scarcer than acceptors; otherwise the acceptors fill up and the slowdown is weaker.

**An electric field.** Let the potential fall uniformly by $V$ from front to back, and define $p_V=eV/kT$. The Einstein relation gives the ion a drift velocity $(D/kT)(eV/L)=Dp_V/L$. The mean displacement in the survival argument is then no longer zero, which adds a first-derivative term to the equation for the mean arrival time. With $\bar T=t_L\theta(s)$,

$$\theta''+p_V\theta'=-1,\qquad \theta'(0)=0,\quad\theta(1)=0 .$$

The first integral is $\theta'=-(1-e^{-p_Vs})/p_V$, as substitution confirms. Integrating from 0 to 1,

$$\frac{\bar T(0)}{t_L}=\int_0^1\frac{1-e^{-p_Vs}}{p_V}\,ds=\frac1{p_V}-\frac{1-e^{-p_V}}{p_V^2}. \tag{6}$$

For small $p_V$, $1-e^{-p_V}\approx p_V-p_V^2/2$ returns the value $\tfrac12$ of (3). For $V=0.1$ V, $p_V=3.87$ and the mean falls from 1.22 h to 0.47 h. The same drop in the opposing sense raises it to 7.0 h, because the ion must climb a barrier of nearly $4kT$. For $p_V\gg1$, (6) tends to $1/p_V$, so the mean time tends to $t_L/p_V=L^2/(Dp_V)$, which is $L$ divided by the drift velocity. In that regime, at fixed field, the time does grow in proportion to $L$. The velocity picture of the tempting solution needs a field to support it.

The copper ions also make a field of their own, because each gives up an electron. Local neutrality, $n-p_h=C-N_A$ for electron and hole densities $n$ and $p_h$, with $n=n_ie^{e\psi/kT}$ and $np_h=n_i^2$, fixes the potential $\psi$. The flux $-D(C'+Ce\psi'/kT)$ then becomes $-DC'\left[1+C/\sqrt{(C-N_A)^2+4n_i^2}\right]$. The bracket is close to 1 when $C\ll N_A$ or $C\ll n_i\approx10^{10}$ cm⁻³. In undoped silicon with $C\gg n_i$ it tends to 2, and the filling times are nearly halved, so 2.4 h becomes about 1.2 h.

**Precipitates.** Suppose there are $N$ spherical precipitates per unit volume, of fixed radius $R$ much smaller than their spacing, each absorbing all copper that touches it. Equation (5) with $a=R$ and $r_c\to0$ gives a capture coefficient $4\pi DR$. In the steady state

$$D\frac{d^2C}{dx^2}=4\pi DRN\,C\quad\Rightarrow\quad \frac{C(x)}{C_s}=\frac{\cosh[(L-x)/\lambda]}{\cosh(L/\lambda)},\qquad \lambda=\frac1{\sqrt{4\pi RN}} .$$

The hyperbolic cosine has zero slope at $x=L$, as the blocked face requires. The diffusivity cancels, since it brings copper to the precipitates and to the back face alike. For $R=10$ nm, $\lambda$ equals the wafer thickness at

$$N=\frac{1}{4\pi RL^2}=\frac{1}{4\pi\times10^{-6}\times2.5\times10^{-3}}\ \mathrm{cm^{-3}}=3.2\times10^{7}\ \mathrm{cm^{-3}}.$$

The back face then never rises above 65 % of $C_s$. At ten times this density, with $R$ unchanged, its limit is 8.5 %, and the half level is never reached however long one waits. Real precipitates grow as they absorb, so these levels are upper bounds rather than plateaus. With about $6.5\times10^{22}$ copper atoms per cm³ in the precipitate and $C=10^{13}$ cm⁻³, a 10 nm sphere takes up its own content in roughly two hours; the sink then strengthens and the back-face level falls again.

## The result beside a real wafer

In a wafer doped with boron at $10^{15}$ to $10^{16}$ cm⁻³, the assumption of free, unpaired copper is in doubt. Over the two values of $a$ used here, pairing moves the diffusion time from 2.4 h to between 3 h and about 60 h. A uniform field across the whole wafer needs a current: 0.1 V over 500 µm is 2 V/cm, about 0.15 A/cm² at $10^{15}$ cm⁻³ boron. Without a current, mobile carriers screen the interior of a doped wafer and potential drops are concentrated near surfaces and junctions; the values for 0.1 V show the sensitivity, not a prediction. The fixed front concentration is also an idealization. Copper is very poorly soluble in silicon at room temperature, so it tends to precipitate, and a surface film may limit its entry, an effect not estimated here.

The 2.4 h is therefore the scale for free copper in silicon without fields or sinks; in undoped silicon the field of the copper itself can shorten it by up to a factor of two. It shows that room temperature does not immobilize copper: atoms already dissolved near one face can reach the other within a working day if pairing is weak and they do not precipitate first. Whether copper lying on the surface can supply such atoms at 300 K is a separate question, because its equilibrium solubility there is extremely small. The 2.4 h does not give a safe waiting time either, because more than half of the final back-face level is already present after one hour. The main values used here are listed in the numerical output below.

## Values computed for the example and the checks

```
Diffusivity prefactor: 0.0003 cm2/s
Activation energy: 0.18 eV
Temperature: 300 K
Wafer thickness: 500 um
kT: 0.025852 eV
Ea/kT: 6.9627
Boltzmann factor: 9.4653e-04
Diffusivity D: 2.8396e-07 cm2/s
L squared: 2.500e-03 cm2
Diffusion time L^2/D: 8804 s
Diffusion time L^2/D: 2.446 h
Back-face level and arrived fraction at L^2/D: 0.8920
Random-walk arrived fraction at L^2/D: 0.8921
Half-level time in units of L^2/D: 0.3787
Half-level time: 0.926 h
Mean arrival time L^2/(2D): 1.223 h
Random-walk mean arrival time: 1.223 h
Half-level time ratio for doubled thickness: 4
Level at depth L in very thick silicon at L^2/D: 0.4795
L^2/D for Ea = 0.17 eV: 1.66 h
L^2/D for Ea = 0.19 eV: 3.60 h
L^2/D at 290 K: 3.11 h
L^2/D at 310 K: 1.95 h
Relative permittivity (rough): 11.7
Coulomb length rc: 4.761 nm
Closest approach (rough): 0.25 nm
Pairing constant K: 2.49e-15 cm3
Pair release time: 1.46 ms
Pairing slowdown at NA = 1e+15 cm^-3: 3.49
L^2/D_eff at NA = 1e+15 cm^-3: 8.5 h
Pairing slowdown at NA = 1e+16 cm^-3: 25.88
L^2/D_eff at NA = 1e+16 cm^-3: 63.3 h
Alternative closest approach: 0.30 nm
Pairing constant K for alternative approach: 2.33e-16 cm3
Slowdown for alternative approach, NA = 1e+15 cm^-3: 1.23
Slowdown for alternative approach, NA = 1e+16 cm^-3: 3.33
Potential drop across wafer: 0.1 V
Potential energy drop over kT: 3.868
Mean arrival with helping field: 0.47 h
Mean arrival with opposing field: 7.03 h
Precipitate radius (rough): 10 nm
Precipitate density for capture length L: 3.18e+07 cm^-3
Steady back-face level at that density: 0.6481
Steady back-face level at ten times that density: 0.08451
```
